# The Temperature at Which Acetic Acid's Dissociation Constant Is Greatest

## Problem

An aqueous acetate buffer is prepared near room temperature and then used in a hot process bath. Its acid equilibrium is

$$
\mathrm{CH_3COOH(aq)\rightleftharpoons H^+(aq)+CH_3COO^-(aq)} .
$$

Let $K(T)$ be the thermodynamic dissociation constant at a fixed standard pressure. It is dimensionless, being built from activities on the molality scale, with standard molality $m^\circ=1$ mol/kg and infinite dilution as reference for the solutes.

Take the following rough typical values at the reference temperature $T_0=298.15$ K:

- standard reaction enthalpy $\Delta H_0=-400$ J/mol;
- standard heat-capacity change $\Delta C_p=-150$ J/(mol K), assumed constant;
- $\mathrm{p}K_a=-\log_{10}K=4.8$.

(a) At what temperature $T_*$ is $K$ greatest, and why is this a maximum?

(b) How much greater is $K(T_*)$ than $K(T_0)$, and how sharp is the peak?

(c) By what factor does $K$ change between $T_0$ and a bath at 363.15 K?

(d) Would concentrations measured in a real buffer show a maximum at the same temperature?

## First estimate by scaling

The slope of $\ln K$ with temperature is $\Delta H/(RT^2)$, a relation derived below. At $T_0$ the reaction is slightly exothermic, so $K$ falls on heating and rises on cooling. Because $\Delta C_p$ is negative, cooling also makes $\Delta H$ less negative. The rise stops when the small enthalpy has been used up, after a cooling of order

$$
\frac{|\Delta H_0|}{|\Delta C_p|}=\frac{400}{150}\ \mathrm{K}\approx 3\ \mathrm{K}.
$$

The peak should therefore lie a few kelvin below $T_0$.

Its height above $K(T_0)$ is of the order of the slope at $T_0$ times this distance. With $RT_0^2=7.39\times10^5$ J K/mol,

$$
\frac{|\Delta H_0|}{RT_0^2}\,\frac{|\Delta H_0|}{|\Delta C_p|}
=(5.4\times10^{-4}\ \mathrm{K^{-1}})(2.67\ \mathrm{K})
\approx1.4\times10^{-3}.
$$

For the hot bath, 65 K above $T_0$, the enthalpy acquired on heating is of order $\Delta C_p\times65$ K, much larger than $\Delta H_0$. The fall in $\ln K$ is then of order

$$
\frac{|\Delta C_p|(65\ \mathrm{K})^2}{RT_0^2}
=\frac{150\times4225}{7.39\times10^5}\approx0.86 .
$$

These estimates omit numerical factors and the change of $T^2$ along the way.

## Exact solution for constant heat-capacity change

**The slope of $\ln K$.** The definition of the equilibrium constant is $\Delta G=-RT\ln K$, where $\Delta G=\Delta H-T\Delta S$ is the standard reaction Gibbs energy. Hence

$$
\ln K=-\frac{\Delta H}{RT}+\frac{\Delta S}{R}.
$$

At fixed pressure, $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$. Differentiating each term gives

$$
\frac{d\ln K}{dT}
=\frac{\Delta H}{RT^2}-\frac{\Delta C_p}{RT}+\frac{\Delta C_p}{RT}
=\frac{\Delta H(T)}{RT^2}.
$$

The heat-capacity terms cancel in the slope, but $\Delta C_p$ still acts through the temperature dependence of $\Delta H$.

**The location.** With $\Delta C_p$ constant,

$$
\Delta H(T)=\Delta H_0+\Delta C_p(T-T_0).
$$

Setting this to zero gives

$$
T_*=T_0-\frac{\Delta H_0}{\Delta C_p}.
$$

Both quantities in the fraction are negative, so the fraction is positive and $T_*$ lies below $T_0$:

$$
T_*=298.15\ \mathrm{K}-\frac{-400}{-150}\ \mathrm{K}=295.48\ \mathrm{K},
$$

or 22.33 °C. The value of $\mathrm{p}K_a$ does not enter.

**Why it is a maximum.** Subtracting $\Delta H(T_*)=0$ from $\Delta H(T)$ leaves $\Delta H(T)=\Delta C_p(T-T_*)$, so

$$
\frac{d\ln K}{dT}=\frac{\Delta C_p(T-T_*)}{RT^2}.
$$

For $\Delta C_p<0$ this is positive below $T_*$ and negative above it. Within the model, $K$ therefore has a single, global maximum. Below $T_*$ dissociation absorbs heat and warming favours it; above $T_*$ dissociation releases heat and warming opposes it. If the signs of $\Delta H_0$ and $\Delta C_p$ are both reversed, $T_*$ is unchanged but becomes a minimum.

The smallness of $\Delta H_0$ matters. With the same $\Delta C_p$, a peak above 273.15 K requires $|\Delta H_0|<150\times25=3750$ J/mol when $\Delta H_0$ is negative. As $\Delta C_p\to0$ at fixed negative $\Delta H_0$, the formal $T_*$ moves down through absolute zero, and $K$ then falls at every positive temperature.

**The shape.** Write $K_*=K(T_*)$ and integrate the slope from $T_*$ to $T$:

$$
\ln\frac{K(T)}{K_*}
=\frac{\Delta C_p}{R}\int_{T_*}^{T}\left(\frac1{T'}-\frac{T_*}{T'^2}\right)dT'
=\frac{\Delta C_p}{R}\left[\ln\frac{T}{T_*}+\frac{T_*}{T}-1\right].
$$

With $u=T/T_*$, the bracket is $\ln u+1/u-1$. Its derivative, $(u-1)/u^2$, is negative for $u<1$ and positive for $u>1$, so the bracket has its least value, zero, at $u=1$. Multiplication by the negative $\Delta C_p$ again shows that $K\le K_*$.

At $T_0$ the bracket is $4.02\times10^{-5}$. Since $|\Delta C_p|/R=150/8.3145=18.04$,

$$
\ln\frac{K_*}{K(T_0)}=18.04\times4.02\times10^{-5}=7.3\times10^{-4}.
$$

The maximum is 0.073 % above the value at $T_0$.

To find the width, set $x=(T-T_*)/T_*$ and expand:

$$
\ln(1+x)+\frac1{1+x}-1
=\left(x-\frac{x^2}{2}+\frac{x^3}{3}\right)+\left(-x+x^2-x^3\right)+\dots
=\frac{x^2}{2}-\frac{2x^3}{3}+\dots
$$

Near the peak the quadratic term dominates:

$$
\ln\frac{K}{K_*}\approx-\frac{|\Delta C_p|}{2RT_*^2}(T-T_*)^2 .
$$

For a small fractional drop $q$, $\ln(1-q)\approx-q$, and the half-width is

$$
\delta=T_*\sqrt{\frac{2Rq}{|\Delta C_p|}} .
$$

For $q=0.01$ this gives $\delta=9.84$ K. The full expression places the 1 % limits at 285.84 K and 305.57 K. Measurements of $K$ confined to this window, with errors of about 1 %, therefore locate the peak poorly. Calorimetric values of $\Delta H_0$ and $\Delta C_p$ fix it more directly.

**The hot bath.** At 363.15 K,

$$
\ln\frac{K}{K_*}=-18.04\,(0.20620+0.81367-1)=-0.358,
\qquad \frac{K}{K_*}=0.699 .
$$

Relative to $T_0$ the factor is also 0.699 to three digits, and $\mathrm{p}K_a$ rises by 0.155. If the enthalpy were held at $\Delta H_0$, the factor would be

$$
\exp\left[-\frac{\Delta H_0}{R}\left(\frac1{363.15\ \mathrm K}-\frac1{298.15\ \mathrm K}\right)\right]=0.972 .
$$

That approximation predicts a loss of about 3 % instead of 30 %, and no maximum at all.

**What keeps the acid weak at the peak.** Since $\Delta H(T_*)=0$, the definition of $K$ reduces to

$$
\Delta S(T_*)=R\ln K_*=-91.9\ \mathrm{J/(mol\,K)}.
$$

At this temperature the small value of $K$ comes entirely from the negative standard entropy change. The Gibbs energy is not stationary there: $d\Delta G/dT=-\Delta S=+91.9$ J/(mol K). A maximum of $K$ is a minimum of $\Delta G/T$, not of $\Delta G$.

## Comparison of the estimate with the solution

The scaling argument gives the offset of the peak without a missing factor, because the enthalpy is linear in temperature. It overestimates the height by a factor of two: $1.4\times10^{-3}$ against $7.3\times10^{-4}$. The slope falls almost linearly to zero between $T_0$ and $T_*$, so its average is about half its value at $T_0$.

For the hot bath, the estimated fall in $\ln K$ was 0.86, against 0.358 from the full expression. Much of the difference is again the factor of one half. The parabola about $T_*$ includes that factor and gives

$$
\frac12(2.066\times10^{-4}\ \mathrm{K^{-2}})(67.67\ \mathrm K)^2=0.473,
$$

still larger than the full fall from the peak, 0.358. The parabola keeps $T^2$ fixed at $T_*^2$, whereas the true slope contains the larger $T^2$ of the hotter solution. Below the peak the same effect has the opposite sign. This is why the 1 % limits lie 9.6 K below $T_*$ but 10.1 K above it.

## Concentrations and real baths

Question (d) concerns different quantities, whose maxima need not coincide with that of $K$.

**Molarity scale.** In dilute solution, concentration is molality times the density $\rho$ of water. The molar constant is thus proportional to $K\rho$. If $\alpha=-d\ln\rho/dT$ is the expansion coefficient, its maximum satisfies

$$
\frac{\Delta C_p(T-T_*)}{RT^2}-\alpha=0 .
$$

With the rough value $\alpha=2.3\times10^{-4}\ \mathrm{K^{-1}}$, the peak moves down by 1.1 K, to 294.4 K.

**Dissolved salt.** Let $Q=m_{\mathrm{H^+}}m_{\mathrm{Ac^-}}/(m_{\mathrm{HAc}}m^\circ)$, where Ac$^-$ is acetate. Taking the neutral acid's activity coefficient as one and both ions' as $\gamma$,

$$
\ln Q=\ln K-2\ln\gamma .
$$

The Debye–Hückel law with the Güntelberg denominator gives, at fixed molal ionic strength $I$,

$$
\ln\gamma=-\frac{A\sqrt{I/m^\circ}}{1+\sqrt{I/m^\circ}},\qquad
A\propto\rho^{1/2}(\varepsilon_rT)^{-3/2},
$$

where $\varepsilon_r$ is the relative permittivity of water. With $b=-d\ln\varepsilon_r/dT$, the relative slope of $|\ln\gamma|$ is

$$
s=\frac32\left(b-\frac1T\right)-\frac{\alpha}{2}.
$$

Setting $d\ln Q/dT=0$ gives

$$
T-T_*=\frac{2|\ln\gamma|\,s\,RT^2}{|\Delta C_p|}.
$$

For $I=0.1$ mol/kg, $\gamma=0.752$ at $T_0$, so $|\ln\gamma|=0.285$. With the rough value $b=4.6\times10^{-3}\ \mathrm{K^{-1}}$, $s=1.8\times10^{-3}\ \mathrm{K^{-1}}$ near the new peak. The shift is about $+5.1$ K, to 300.6 K; with measured temperature-dependent density and permittivity of water in place of the rough constants it is 4.8 to 5.0 K. It is positive because the permittivity falls faster than $1/T$, which strengthens the ionic interactions on heating. It is also only an estimate: $s$ is a difference of similar terms, and changing $b$ by $1\times10^{-4}\ \mathrm{K^{-1}}$ changes the shift by about 0.5 K. The denominator $1+\sqrt{I/m^\circ}$ is also held fixed here; letting it follow the screening length as the temperature changes would lower the shift by about 0.4 K. The choice of activity law matters as well: the Davies law gives $\gamma\approx0.78$ and a shift smaller by about 0.7 K.

When the acid and acetate are both much more concentrated than H$^+$, their ratio hardly changes with temperature, so $m_{\mathrm{H^+}}$ peaks where $Q$ does. If the H$^+$ concentration is expressed per litre, the thermal expansion of water also acts and offsets part of the salt shift. Within these activity laws the peak for this dilute buffer then lies roughly 3 to 4 K above $T_*$. The laws omit ion-specific interactions, whose temperature dependence already matters at 0.1 mol/kg: ions behaving like NaCl would put the per-litre peak about 1.6 K above $T_*$, and ions behaving like HCl about 4.3 K above it. The answer to (d) is therefore no: the maximum is displaced by a few kelvin, by an amount that depends on the salt content and the concentration scale.

The chosen inputs are typical of acetic acid, and 363 K is a realistic temperature for a hot plating bath. Changing $\Delta H_0$ by 100 J/mol moves $T_*$ by 0.67 K. Changing $\Delta C_p$ by 20 J/(mol K) moves it by up to 0.41 K. The answer to (a) is therefore better read as "about 295 K" than as a value good to hundredths. The answer to (c) is more sensitive: the same change of 20 J/(mol K) in $\Delta C_p$ moves the factor between 0.67 and 0.73, so it is best read as "about 0.7". A trial drift of $+1$ J/(mol K²) in $\Delta C_p$ moves the peak by only 0.02 K, but lowers the predicted $\mathrm{p}K_a$ at 363.15 K by 0.02. A standard fit to cell measurements on acetic acid between 0 and 60 °C implies a drift of the opposite sign, about $-0.5$ J/(mol K²), and, extrapolated to 363.15 K, a factor near 0.68. Real plating baths break the assumption of dilution more severely: they can contain far more salt than 0.1 mol/kg, beyond the reach of this activity estimate, and metal ions that bind acetate. The calculated $K$ is then one input to the speciation, not a prediction of the bath's pH.

The numerical output below lists the inputs and the main results.

## Table of computed values

```
INPUTS (rough typical values)
reference temperature T0 = 298.15 K
gas constant R = 8.3145 J/(mol K)
enthalpy dH0 at T0 = -400 J/mol
heat-capacity change dCp = -150 J/(mol K)
pKa at T0 = 4.8 (dimensionless)
MAXIMUM OF K
offset dH0/dCp = 2.667 K
T_peak from formula = 295.48 K
T_peak from maximization = 295.48 K
T_peak = 22.33 deg C
K at T0 = 1.5849e-05 (dimensionless)
K at T_peak = 1.5860e-05 (dimensionless)
excess of K_peak over K(T0) = 0.073 %
curvature of ln K at T_peak = -2.066e-04 1/K^2
entropy change at T_peak = -91.89 J/(mol K)
slope of dG at T_peak = 91.89 J/(mol K)
1 % window, lower edge = 285.84 K
1 % window, upper edge = 305.57 K
1 % half-width, parabola = 9.84 K
TEMPERATURE TABLE: T, dH, pKa, K/K_peak
273.15 K, 3350 J/mol, 4.8245, 0.9444
295.48 K, 0 J/mol, 4.7997, 1.0000
298.15 K, -400 J/mol, 4.8000, 0.9993
323.15 K, -4150 J/mol, 4.8302, 0.9323
363.15 K, -10150 J/mol, 4.9554, 0.6987
HOT BATH
K(363.15 K)/K(T0), full model = 0.6992
same ratio, constant enthalpy = 0.9715
INPUT SPREAD
dH0 -500 J/mol, dCp -150 J/(mol K): T_peak = 294.82 K
dH0 -300 J/mol, dCp -150 J/(mol K): T_peak = 296.15 K
dH0 -400 J/mol, dCp -170 J/(mol K): T_peak = 295.80 K
dH0 -400 J/mol, dCp -130 J/(mol K): T_peak = 295.07 K
NEGLECTED EFFECTS
trial drift of dCp = 1.0 J/(mol K^2)
peak shift by drift = +0.023 K
pKa change by drift at 363.15 K = -0.0199
expansion coefficient of water = 2.3e-04 1/K
peak on molarity scale = 294.38 K
shift by molarity scale = -1.10 K
ionic strength = 0.1 mol/kg
relative permittivity of water at T0 = 78
its fractional fall per kelvin = 4.6e-03 1/K
ion activity coefficient at T0 = 0.752
peak of molal quotient = 300.63 K
shift by ionic strength = +5.14 K
```
